**Body factor below one with a negative-capacitance gate layer**

**Result**

A gate stack consists of a metal, a ferroelectric layer, a dielectric buffer and a p-type semiconductor. All capacitances are per unit area. The buffer has capacitance C_ox > 0, the semiconductor has differential capacitance C_s > 0, and the ferroelectric has C_FE = 1/(2α t_FE) < 0. The body factor m = dV_G/dψ, with V_G the gate voltage and ψ the surface potential, is

m = 1 + C_s (1/C_ox − 1/|C_FE|).   (1)

(a) m < 1 if and only if |C_FE| < C_ox.

(b) Operation is stable and free of hysteresis over a bias range if m > 0 throughout it, that is, if at every bias in the range

|C_FE| > (1/C_ox + 1/C_s)⁻¹.   (2)

States with m < 0 are unstable at fixed gate voltage.

(c) At a given C_s both conditions leave a window for |C_FE| of width C_ox²/(C_ox + C_s), which closes as C_s → ∞. For C_s → 0 the window is widest, but m → 1.

(d) If C_max is the largest C_s in a range where (2) holds, then at any point of the range with semiconductor capacitance C_1

m > 1 − C_1/C_max.   (3)

**Premises and conventions**

1. Fields and charges are uniform in the plane of the layers. No charge sits at the interfaces or inside the two insulators, and no current crosses them. The same displacement D therefore passes through both layers and equals the gate charge per area Q. The semiconductor carries −Q.

2. The ferroelectric obeys the linear law E = 2αD with α < 0, where E is the field in the layer. This corresponds to an energy density αD².

3. The semiconductor is in equilibrium, with Q a function of ψ alone. Potentials are measured from the neutral bulk, and ψ > 0 means depletion or inversion.

4. For the semiconductor charge, doping is uniform and fully ionised, and carriers follow Boltzmann statistics. The bulk hole density is N, the intrinsic density is n_i < N, and the bulk electron density is n_i²/N.

**Proof**

*Step 1: the body factor.* The voltage across the ferroelectric is t_FE E = 2α t_FE Q = −Q/|C_FE|, and that across the buffer is Q/C_ox. With the constant flat-band voltage V_FB, the sum around the loop is

V_G = V_FB + ψ + Q(ψ) (1/C_ox − 1/|C_FE|).   (4)

Differentiating with respect to ψ and writing C_s = dQ/dψ gives (1).

*Step 2: the condition for m < 1.* Since C_s > 0, equation (1) gives m < 1 exactly when 1/C_ox − 1/|C_FE| < 0. Both capacitances in this inequality are positive, so it means |C_FE| < C_ox. This proves (a).

*Step 3: stability.* Let the gate circuit contain a series resistance ρ > 0, expressed as resistance times area, and let the layers follow their static laws. Write V(Q) for the right side of (4) as a function of Q. Then

ρ dQ/dt = V_G − V(Q).

The slope of the static curve is dV/dQ = (dV_G/dψ)/(dQ/dψ) = m/C_s. A small deviation δQ from a static state at fixed V_G therefore obeys

d(δQ)/dt = −[m/(ρC_s)] δQ.

It decays for m > 0 and grows for m < 0.

If m > 0 throughout a range, V_G rises strictly with ψ. Each gate voltage then belongs to one ψ in the range, and slow upward and downward sweeps retrace the same curve. If m < 0 in an interval and V_G rises on both sides of it, an upward sweep leaves the lower branch at a local maximum of V_G. A downward sweep leaves the upper branch at a local minimum, which lies at a smaller V_G. The two sweeps then enclose a hysteresis loop.

By (1), m > 0 means 1/|C_FE| < 1/C_ox + 1/C_s, which is (2). This proves (b).

*Step 4: the window.* The lower limit in (2) equals C_ox C_s/(C_ox + C_s). Subtracting it from the upper limit C_ox leaves

C_ox − C_ox C_s/(C_ox + C_s) = C_ox²/(C_ox + C_s).

This decreases with C_s and tends to zero as C_s → ∞. At fixed C_ox and C_FE, equation (1) gives m → 1 as C_s → 0. This proves (c).

*Step 5: the bound on m.* Condition (2) at C_s = C_max reads 1/|C_FE| − 1/C_ox < 1/C_max. Multiplying by C_1 > 0 and inserting the result in (1) gives (3). A small body factor at C_1 thus requires that C_s does not rise far above C_1 anywhere in the range.

*Step 6: the semiconductor capacitance.* Let φ_t = k_BT/q, let u be the local potential divided by φ_t, and let δ = (n_i/N)². The hole density is N e^(−u) and the electron density is Nδ e^u. Neutrality in the bulk fixes the net dopant charge at −qN(1 − δ). With permittivity ε_s and depth x, Poisson's equation becomes

d²u/dx² = [1 − e^(−u) + δ(e^u − 1)]/L²,   L = √(ε_s k_BT/(q²N)).

Multiply by du/dx and integrate from the bulk, where u and du/dx vanish:

(du/dx)² = 2F(u)/L²,   F(u) = e^(−u) + u − 1 + δ(e^u − u − 1).

From here on u denotes the surface value ψ/φ_t. The surface field times ε_s is Q, so for u > 0

Q = (ε_s φ_t/L) √(2F),   C_s = (1/φ_t) dQ/du = [ε_s/(√2 L)] F′/√F.   (5)

Here F′ = 1 − e^(−u) + δ(e^u − 1) > 0, so C_s > 0 as required.

*Step 7: where C_s is largest.* The derivative of F′/√F is h/(2F^(3/2)), with h = 2FF″ − F′². Differentiation gives

h′ = 2FF‴ = 2F(δe^u − e^(−u)).

This is negative for 0 < u < u_B and positive for u > u_B, where u_B = ln(N/n_i). Since h(0) = 0, h is negative up to u_B and rises afterwards. For large u the functions F, F′ and F″ all approach δe^u, so h becomes positive. It therefore changes sign once: C_s first falls from its flat-band value and then rises.

Near u = 0, F ≈ (1 + δ)u²/2, so the flat-band value is C_s(0) = ε_s√(1 + δ)/L. For large u, C_s approaches [ε_s/(√2 L)] √δ e^(u/2), which grows without bound. Over any range from flat band to a chosen ψ, C_max is hence the larger of the two end values.

Under the stated premises, no fixed |C_FE| < C_ox satisfies (2) at all values of ψ > 0. A hysteresis-free range with m < 1 must end before C_s reaches

C* = (1/|C_FE| − 1/C_ox)⁻¹,   (6)

the value at which (1) gives m = 0.

**Illustration: BaTiO₃ on SrTiO₃-buffered Si**

Take a model stack at 300 K with a 100 nm BaTiO₃ film, a 4 nm SrTiO₃ buffer and p-type Si with N = 10¹⁸ cm⁻³. The compiled static dielectric constants are 310 for SrTiO₃ (Jiawang Hong 2013) and 11.7 for Si (Ioffe Institute). These bulk values are applied to the layers. The coefficient α = -3 × 10⁷ V m/C and the intrinsic density n_i = 10¹⁰ cm⁻³ are assumed parameters of the model.

The layer capacitances are C_ox = 0.686 F/m² and |C_FE| = 0.167 F/m². Condition (a) is met, and (6) gives C* = 0.220 F/m².

Consider first ψ = 0.8 V, where the surface electron density is 0.00275 N, and then ψ = 1.05 V, where it is 43.6 N. The first point lies below the inversion criterion u = 2u_B, at which this density equals N, and the second lies above it. Equations (5), (2) and (1) give the first two rows below. The last row is the point where C_s = C*.

| ψ (V) | C_s (F/m²) | lower limit on \|C_FE\| (F/m²) | m |
|---|---|---|---|
| 0.8 | 0.00328 | 0.00327 | 0.985 |
| 1.05 | 0.0876 | 0.0777 | 0.602 |
| 1.087 | 0.220 | 0.167 | 0 |

The flat-band value of C_s is 0.0253 F/m². It is smaller than C* and smaller than C_s at ψ = 1.05 V. By Step 7, the range from flat band to 1.05 V is therefore free of hysteresis, and its C_max is the value in the second row. On a further upward sweep, stability ends at ψ = 1.087 V, where V_G − V_FB = 1.024 V.

For a subthreshold drain current proportional to exp(ψ/φ_t), the swing is S = dV_G/d(log₁₀ I) = m φ_t ln 10. At ψ = 0.8 V it is 58.6 mV per decade, compared with 59.5 mV per decade for m = 1. The reduction is 1.5 %.

The two conditions can also be read as limits on the film thickness. With |C_FE| = 1/(2|α|t_FE), the range up to 1.05 V requires

1/(2|α|C_ox) < t_FE < (1/C_ox + 1/C_max)/(2|α|),

or 24.3 nm < t_FE < 215 nm. Throughout this thickness window, m at ψ = 0.8 V exceeds the bound 1 − C_1/C_max of (3), which is 0.963 when rounded to three figures. In this model, the large inversion capacitance sets the permitted negative capacitance, while the small depletion capacitance determines how much of it appears as a lower subthreshold swing.